# Finite-Momentum Ground State of the Antiadiabatic Peierls Polaron, part 2

One electron moves on a chain of lattice constant $a$, and local phonons modulate its hopping. The question is when its lowest energy leaves crystal momentum $k=0$. Here $k$ is in units of $1/a$, and $\hbar=1$ in the algebra. The Hamiltonian is

$$H=-t\sum_l B_l+\Omega\sum_l b_l^\dagger b_l+g\sum_l B_l(x_l-x_{l+1}),$$

$$B_l=|l\rangle\langle l+1|+|l+1\rangle\langle l|,\qquad x_l=b_l+b_l^\dagger .$$

Here $|l\rangle$ is the electron on site $l$, $b_l$ removes a phonon there, $t$ is the hopping energy, $\Omega$ the phonon energy, $g$ the coupling energy, and $r=g^2/(\Omega t)$.

Write $H=\Omega N+T+gX$, with $N$ the phonon number, $T=-t\sum_lB_l$, $X=\sum_lA_lx_l$ and

$$A_l=|l\rangle\langle u_l|+|u_l\rangle\langle l|,\qquad |u_l\rangle=|l+1\rangle-|l-1\rangle .$$

With the translation $D|l\rangle=|l+1\rangle$, the sum $S=\sum_lA_l^2=4-D^2-D^{-2}$ has eigenvalue $S(k)=4-2\cos2k$. Let $|k\rangle$ be the phonon-free state of total momentum $k$, and let $Q$ project on states that contain phonons. The energy obeys exactly

$$E=-2t\cos k+g^2\langle k|XQ\frac1{E-QHQ}QX|k\rangle .$$

For $\Omega/t\to\infty$ at fixed $r$ this gives the limiting band

$$\boxed{E(k)=-2t\cos k-\frac{4g^2}{\Omega}+\frac{2g^2}{\Omega}\cos2k .}$$

Its $\cos2k$ term is a two-site hop of amplitude $+g^2/\Omega$, by exchange of one phonon. The minimum leaves $k=0$ at the threshold $r=1/4$. Above it, the minima $\pm k^*$, the well depth and the curvature are

$$\boxed{\cos k^*=\frac{1}{4r}=\frac{\Omega t}{4g^2},\qquad r>\frac14 ,}$$

$$E(0)-E(k^*)=4rt\left(1-\frac1{4r}\right)^2=t\,\frac{(4r-1)^2}{4r},$$

$$E''(k^*)=8rt\left(1-\frac1{16r^2}\right)=t\left(8r-\frac1{2r}\right).$$

The effective mass is $m^*=1/(a^2E'')$.

The first half also compared coupling patterns $px_l+qx_{l+1}$ in place of $x_l-x_{l+1}$: opposite ($p=1$, $q=-1$), equal ($p=q=1$) and separate oscillators on each bond ($p=\sqrt2$, $q=0$). Their limiting two-site amplitudes are $g^2/\Omega$, $-g^2/\Omega$ and zero.

### The next order in $t/\Omega$

In the space selected by $Q$, write $E-QHQ=-(\Omega N-Y)$ with $Y=E-T-gX$. Expansion in $Y$ gives

$$\frac1{E-QHQ}=-\frac1{\Omega N}-\frac1{\Omega N}Y\frac1{\Omega N}-\frac1{\Omega N}Y\frac1{\Omega N}Y\frac1{\Omega N}-\dots$$

The first term produced the limiting band. In the second, $gX$ drops out because it cannot connect two one-phonon states. What remains is

$$-\frac{g^2}{\Omega^2}\sum_l\langle k|A_l(E-T)A_l|k\rangle .$$

The part with $T$ vanishes. Indeed $\langle l|T|l\rangle=0$ and $\langle u_l|T|l\rangle=-t(1-1)=0$. Also $T|u_l\rangle=-t(|l+2\rangle-|l-2\rangle)$ has no overlap with $|u_l\rangle$. Hence $A_lTA_l=0$. Inserting the limiting energy for $E$ in the other part gives

$$-\frac{g^2}{\Omega^2}S(k)E=\frac{2tg^2}{\Omega^2}\cos k\,S(k)+\frac{g^4}{\Omega^3}S(k)^2 .$$

In the third term of the expansion, two factors $gX$ lead through a two-phonon state, whose denominator is $2\Omega$. The phonons can be absorbed in two orders, which gives

$$-\frac{g^4}{2\Omega^3}\sum_{lm}\langle k|A_lA_mA_mA_l+A_lA_mA_lA_m|k\rangle .$$

For the first ordering, sum over $m$ to obtain $\sum_lA_lSA_l$. Let $R=D^2+D^{-2}$. Then $\langle l|R|l\rangle=\langle u_l|R|l\rangle=0$. From

$$R|u_l\rangle=|l+3\rangle+|l-1\rangle-|l+1\rangle-|l-3\rangle$$

one finds $\langle u_l|R|u_l\rangle=-2$. Thus $A_lRA_l=-2|l\rangle\langle l|$, and since $S=4-R$,

$$\sum_{lm}A_lA_mA_mA_l=4S+2 .$$

For the second ordering, take the distances between $l$ and $m$ in turn.

- For $m=l$, $A_l^2=2|l\rangle\langle l|+|u_l\rangle\langle u_l|$ gives $A_l^4=4|l\rangle\langle l|+2|u_l\rangle\langle u_l|=2A_l^2$. The sum is $2S$.
- For $m=l+1$, the overlaps $\langle u_l|l+1\rangle=1$, $\langle l|u_{l+1}\rangle=-1$ and $\langle u_l|u_{l+1}\rangle=0$ give $C_l=A_lA_{l+1}=|l\rangle\langle u_{l+1}|-|u_l\rangle\langle l+1|$. The same overlaps give $C_l^2=-C_l$.
- For $m=l+2$, the product is $-|l\rangle\langle l+2|$, whose square is zero. The case $m=l-2$ is its adjoint. At larger distances the product itself vanishes.

Writing out $C_l$ gives

$$C_l=|l\rangle\langle l+2|-|l\rangle\langle l|-|l+1\rangle\langle l+1|+|l-1\rangle\langle l+1| ,$$

so $\sum_lC_l=2D^{-2}-2$. The case $m=l-1$ supplies the adjoint. Together the nearest neighbours contribute $4-2D^2-2D^{-2}=2S-4$, and

$$\sum_{lm}A_lA_mA_lA_m=4S-4 .$$

The two orderings add up to $8S-2$. All terms in $g^4$ then combine to

$$\frac{g^4}{\Omega^3}\left(S^2-4S+1\right)=\frac{g^4}{\Omega^3}\left(3-8\cos2k+2\cos4k\right),$$

where $S-4=-2\cos2k$ and $4\cos^22k=2+2\cos4k$ were used. Similarly, $\cos k\,S(k)=3\cos k-\cos3k$. The band to this order is

$$\begin{aligned}E(k)={}&-2t\cos k-\frac{4g^2}{\Omega}+\frac{2g^2}{\Omega}\cos2k\\&+\frac{2tg^2}{\Omega^2}(3\cos k-\cos3k)\\&+\frac{g^4}{\Omega^3}(3-8\cos2k+2\cos4k).\end{aligned}$$

At fixed $r$ the omitted terms are of order $t^3/\Omega^2$.

At $k=0$ the second derivative of $3\cos k-\cos3k$ is $-3+9=6$. That of the last bracket is $32-32=0$. Therefore

$$E''(0)=2t\left(1-4r+\frac{6rt}{\Omega}\right),$$

and the threshold, expanded to first order, is

$$\boxed{r_c=\frac14+\frac38\frac t\Omega+O\!\left(\frac{t^2}{\Omega^2}\right).}$$

The limiting band has a positive fourth derivative, $6t$, at its threshold and no competing minimum elsewhere. For sufficiently small $t/\Omega$ the vanishing of $E''(0)$ therefore still marks the change of ground state.

### Diagonalization at fixed total momentum

A numerical solution need not use a finite ring. Store the phonon numbers $n_j$ relative to the electron, with $j=0$ on its own site. When the electron moves one site to the right, the phonon pattern moves one place to the left in this frame. Let $F$ apply $-t+g(x_0-x_1)$ and then make this shift. At total momentum $k$,

$$H(k)=\Omega N+e^{-ik}F+e^{ik}F^\dagger .$$

The results below use at most four phonons, at most four sites from the electron. The comparison of coupling patterns in the first half used three and three.

For $r=0.45$, the largest absolute error over five momenta between 0 and $\pi$ was compared at $\Omega/t=200$ and 400. Doubling $\Omega/t$ reduced the error of the limiting band by a factor 1.98 and that of the next-order band by 3.95. The expected factors are 2 and 4.

The threshold was located separately, from the vanishing curvature of the computed band. It is $r_c=0.25903$, 0.25460 and 0.25232 at $\Omega/t=40$, 80 and 160. A quadratic in $t/\Omega$ through these points gives the intercept 0.2500 and the initial slope 0.374, against the derived $1/4$ and $3/8$. At $\Omega/t=2000$ the computed $\cos k^*$ agrees with $1/(4r)$ within 0.005 for $r=0.26$, 0.30, 0.60 and 2.

### A worked set of parameters

Take the round values $t=0.010$ eV, $\Omega=0.200$ eV, $g=0.030$ eV and $a=4.0$ Å. Then

$$r=\frac{0.030^2}{0.200\times0.010}=0.45,\qquad \frac{g^2}{\Omega}=0.0045\ \text{eV}.$$

The limiting critical coupling is $g_c=\sqrt{\Omega t/4}=0.0224$ eV. Diagonalization at the same $t$ and $\Omega$ gives $r_c=0.2675$, or $g_c=0.0231$ eV. The first-order formula gives $r_c=0.269$. The chosen coupling is above threshold by any of these values.

The limiting minimum follows from $\cos k^*=1/1.8=0.556$, so $k^*=0.982$ rad, or $0.245$ Å$^{-1}$. The well depth and curvature are

$$0.010\times\frac{0.8^2}{1.8}=0.00356\ \text{eV},$$

$$0.010\left(3.6-\frac1{0.9}\right)=0.0249\ \text{eV}.$$

With $\hbar^2/m_e=7.62$ eV Å$^2$, the mass is

$$\frac{m^*}{m_e}=\frac{7.62}{4.0^2\times0.0249}=19.1 .$$

Diagonalization gives the following values for the same parameters:

| Quantity | Limit | Diagonalization |
|---|---:|---:|
| $k^*$ (rad) | 0.982 | 0.939 |
| Well depth (eV) | 0.00356 | 0.00271 |
| Mass at $k^*$ ($m_e$) | 19.1 | 23.8 |
| Phonon number at $k^*$ | 0.107 | 0.089 |

Relative to diagonalization, the limiting formula overestimates $k^*$ by about 5%, but the well depth by 31%. The depth is a small difference of two energies. The limiting energy is too low by 0.00055 eV at $k=0$ and by 0.00140 eV at the minimum, and the difference of these errors, 0.00085 eV, is about 31% of the computed depth. The next-order band gives $k^*=0.922$ rad, which is too small by about 2%. Enlarging the basis to five phonons within five sites changed the energy at $k^*$ by $2.3\times10^{-8}$ eV, so truncation does not account for these differences.

The phonon number follows from $\langle N\rangle=\partial E/\partial\Omega$ at fixed $k$, $t$ and $g$. This holds because $N$ is the derivative of $H$ with respect to $\Omega$, and a normalized eigenstate gives no further first-order change. The limiting band yields $\langle N\rangle=g^2S(k)/\Omega^2$. In the limit this number tends to zero at fixed $r$. The displaced minimum does not require a large phonon cloud.

### Effects outside the model

**Temperature.** The computed well depth corresponds to 31 K. At 300 K the thermal energy is 0.0259 eV, and the state at $k=0$ has 0.90 times the occupation probability of the state at $k^*$. Thermal averages then do not single out the displaced minimum. The phonons themselves remain nearly unexcited, with a mean thermal occupation of $4.4\times10^{-4}$ per oscillator.

**Phonon dispersion.** Add phonon hopping $w$ between neighbouring sites, with $|w|\ll\Omega$. The one-phonon energy becomes a matrix with $\Omega$ on the diagonal and $w$ between neighbours. To first order its inverse has diagonal elements $1/\Omega$ and neighbouring elements $-w/\Omega^2$. The energy changes by

$$\frac{g^2w}{\Omega^2}\sum_l\langle k|C_l+C_l^\dagger|k\rangle=\frac{g^2w}{\Omega^2}(4\cos2k-4).$$

The two-site amplitude is thus multiplied by $1+2w/\Omega$. For $w=0.004$ eV this is 1.04, and inversion of the full matrix gives 1.0412. Positive $w$ lowers the leading threshold by about 4% here, and negative $w$ raises it. These numbers hold for phonon hopping that conserves the phonon number. If the dispersion comes from springs between the atoms, the added term is $w\,x_lx_{l+1}$. The phonon energy $\sqrt{\Omega^2+4w\Omega\cos q}$ is then the same to first order, $\Omega+2w\cos q$, but the exchange involves $\Omega/\omega_q^2=1/(\Omega+4w\cos q)$. The effect doubles: the factor is $1+4w/\Omega$ to first order, or 1.085 for the same $w$ without expansion, and the leading threshold falls by about 8%.

**Nonlinear hopping.** The model takes the hopping as linear in the displacements. In the phonon vacuum $\langle(x_l-x_{l+1})^2\rangle=2$, so the hopping on a bond has a zero-point spread $\sqrt2g$. At the limiting threshold, $g=\sqrt{\Omega t}/2$, the ratio of spread to mean is $\sqrt{\Omega/(2t)}$, which grows in the very limit that simplifies the theory. In the example the spread is 0.0424 eV, or 4.2 times $t$, and the hopping changes sign within the zero-point motion.

The linear coupling therefore cannot be taken as the small-displacement form of an exponential overlap. Such an overlap would be $-t\exp[-(g/t)(x_l-x_{l+1})]$. Its Gaussian average multiplies the mean hopping by $\exp(g^2/t^2)$, which is about 8100 here. The model needs a bond whose mean hopping is small while its slope is not, for example because two contributions of opposite sign nearly cancel at the rest geometry. A second-order term matters as well. If it is $\kappa(x_l-x_{l+1})^2$, its vacuum average is $2\kappa$, so $t$ keeps its value only for $|2\kappa|\ll t$. If $\kappa$ and $t-2\kappa$ are both of order $t$, the limiting band holds with $t$ replaced by $t-2\kappa$, while the corrections of relative order $t/\Omega$ change.

### Range of use

If the hopping energy is comparable with the phonon energy or larger, the expansion parameter $t/\Omega$ is no longer small, so neither $1/4$ nor its first correction predicts a threshold there, and this derivation cannot say how far the threshold moves. A disordered chain lacks conserved crystal momentum, so $k^*$ does not label its states. The results apply to an ordered chain with $t\ll\Omega$, $g\ll\Omega$ and antisymmetric, nearly linear coupling. For the displaced minimum to dominate thermal averages, the thermal energy must also be well below the well depth.

## Computed values

```
TESTS (t = 1, dimensionless)
limit band: error ratio on doubling omega = 1.980
next-order band: same error ratio = 3.950
critical r at omega/t = 40: 0.25903
critical r at omega/t = 80: 0.25460
critical r at omega/t = 160: 0.25232
extrapolated critical r = 0.25000
slope of critical r in t/omega = 0.3741
two-site amplitude / t at r = 0.45, omega/t = 2000:
  opposite coupling: 0.4496
  equal coupling: -0.4496
  separate coupling: 0.0000
EXAMPLE
t = 0.010 eV, omega = 0.200 eV, g = 0.030 eV
lattice constant = 4.0 angstrom
omega/t = 20.0, r = 0.4500
two-site amplitude g^2/omega = 0.00450 eV
level shift -4g^2/omega = -0.01800 eV
critical r: limit 0.2500, next order 0.2687
critical r: diagonalization 0.2675
critical g: limit 0.02236 eV
critical g: diagonalization 0.02313 eV
cos k*: limit 0.5556, next 0.6044
cos k*: diagonalization 0.5909
k*: limit 0.9818 rad, next order 0.9218 rad
k*: diagonalization 0.9386 rad
k*/a: limit 0.2454 1/angstrom
k*/a: diagonalization 0.2347 1/angstrom
E(0): limit -0.029000 eV
E(0): diagonalization -0.028449 eV
E(k*): limit -0.032556 eV
E(k*): diagonalization -0.031157 eV
well depth: limit 0.003556 eV
well depth: diagonalization 0.002707 eV
curvature at k*: limit 0.02489 eV
curvature at k*: diagonalization 0.02005 eV
hbar^2/m_e = 7.6200 eV angstrom^2
mass at k*: limit 19.13 m_e
mass at k*: diagonalization 23.76 m_e
phonon number: limit 0.1072, diag. 0.0894
energy change in larger basis = 2.3e-08 eV
NEGLECTED EFFECTS
well depth / k_B (diagonalization) = 31.4 K
k_B T at 300 K = 0.02585 eV
Boltzmann factor of depth, 300 K = 0.901
phonon occupation, 300 K = 4.37e-04
phonon hopping w = 0.0040 eV: two-site factor 1.0412
zero-point spread of bond hopping = 0.04243 eV
spread / t = 4.243
mean-hopping factor, exponential overlap = 8103
```
